\section*{Why relaxation from above can miss gallium sites inside arsenic dimers}

\section{The argument under review}

The argument concerns a gallium adatom on the arsenic-rich GaAs(001)-$\beta2(2\times4)$ surface. Ga is placed well above the relaxed clean surface at each point of a lateral grid. Its lateral position is held fixed while its height and the surface atoms relax. The final energies are then read as the complete adatom energy surface, and diffusion barriers are taken from it. The reasoning is that all coordinates except the lateral ones were free, so each energy must be the lowest available at its grid point; a finer grid would remove any remaining doubt.

The question is whether freedom to relax is enough to find the lowest energy.

\section{What relaxation returns}

Let $\mathbf R$ be the lateral position of the adatom and $q$ all other coordinates. The adatom energy surface is
\begin{equation}
V(\mathbf R)=\min_q E(\mathbf R,q),
\end{equation}
where the minimum is global. Relaxation goes downhill from a chosen $q_0$ and stops at a local minimum, with energy $V_{\rm above}(\mathbf R)$. A local minimum cannot lie below the global one, so
\begin{equation}
V(\mathbf R)\le V_{\rm above}(\mathbf R).
\end{equation}
Equality holds when the start lies in the basin of a global minimum. Free coordinates do not guarantee this, and neither does a finer grid in $\mathbf R$, because the missing coordinate belongs to $q$. For an adatom above an As dimer, the suspect coordinate is the dimer length: Ga may sit on the intact dimer, or between two As atoms whose mutual bond has broken.

Whether a barrier separates these states is a question of energetics. A small model shows what decides it. It is not a calculation of the GaAs slab.

\section{A model with a breakable dimer}

Place two As atoms at $(\pm d/2,0)$ and Ga at $(x,z)$, with $x$ along the dimer bond and $z$ the height. The pair may stretch but its centre is fixed. Without Ga its energy is
\begin{equation}
W(d)=D_b(t^2-2t)+\tfrac12K_s(d-d_o)^2,\qquad t=e^{-a(d-d_b)}.
\end{equation}
The first term is the As--As bond and the second the strain of the backbonds, which prefer an open pair. The round parameters are $D_b=2.0$ eV, $a=1.7$ \AA$^{-1}$, $d_b=2.5$ \AA, $K_s=0.4$ eV/\AA$^2$ and $d_o=4.0$ \AA. Between 2.2 and 4.6 \AA, $W$ has a single minimum, at 2.56 \AA. The relaxed clean surface therefore always supplies an intact dimer.

An As atom bound to its dimer partner has less bonding capacity left for Ga. This is represented by
\begin{equation}
g(d)=1-cB(d),\qquad B(d)=\frac{1}{1+e^{(d-d_s)/w}},
\end{equation}
with $c=0.4$, $d_s=3.3$ \AA{} and $w=0.12$ \AA. With $r_\pm$ the two Ga--As distances,
\begin{equation}
E=W(d)+\varepsilon\sum_{\pm}\left(s_\pm^2-2g\,s_\pm\right),\qquad s_\pm=e^{-\alpha(r_\pm-r_0)},
\end{equation}
where $\varepsilon=1.2$ eV, $\alpha=1.5$ \AA$^{-1}$ and $r_0=2.5$ \AA.

The Ga position can be eliminated. Completing the square gives
\begin{equation}
s^2-2gs=(s-g)^2-g^2\ge -g^2 ,
\end{equation}
so that, for every $x$ and $z$,
\begin{equation}
E(x,z,d)\ge U(d)\equiv W(d)-2\varepsilon g(d)^2. \label{bound}
\end{equation}
Equality needs $s_+=s_-=g$. The two distances are then equal, which puts Ga at $x=0$, with
\begin{equation}
r_*=r_0-\frac{\ln g}{\alpha},\qquad z_*=\sqrt{r_*^2-d^2/4}.
\end{equation}
The height is real if $r_*>d/2$, which holds throughout the stated range of $d$. Thus $U(d)$ is the energy of the best Ga position at each dimer length.

\section{Two minima at one lateral position}

Numerical minimization of $U$ gives an intact minimum at $d=2.560$ \AA{} and an inserted one at $d=3.667$ \AA. The Ga heights are 2.54 and 1.72 \AA. Both minima have $x=0$. Their energies, in eV, are composed as follows; each entry is rounded separately.

\begin{center}
\begin{tabular}{lrrr}
 & intact & inserted & change\\
As--As bond & $-1.981$ & $-0.512$ & $+1.469$\\
backbond strain & $0.415$ & $0.022$ & $-0.393$\\
Ga--As bonds & $-0.866$ & $-2.315$ & $-1.448$\\
total & $-2.433$ & $-2.805$ & $-0.372$
\end{tabular}
\end{center}

Insertion costs most of the dimer bond. Stronger Ga--As bonds and released strain repay it, leaving a gain $\Delta=0.37$ eV. The repayment comes late: $g$ rises mainly near 3.3 \AA, after much of the energy cost of stretching the dimer bond has already been paid. Between the minima $U$ has a maximum of $-2.075$ eV at $d=3.08$ \AA.

That maximum is the true barrier of the model. Any continuous path from one minimum to the other must pass through $d=3.08$ \AA, where (\ref{bound}) forbids an energy below $-2.075$ eV. The path that keeps Ga at $(0,z_*(d))$ attains this value. The barriers are therefore
\begin{align}
E_{\rm in}&=-2.075+2.433=0.358\ \text{eV},\\
E_{\rm out}&=-2.075+2.805=0.730\ \text{eV}.
\end{align}

The argument's appeal to a finer grid fails here in a simple way. The missed minimum is not between grid points. It lies at $x=0$, where a relaxation has already been done.

\section{What different starts find}

Relaxation is represented by steepest descent in $z$ and $d$ at fixed $x$, integrated numerically. Ga starts from above at $z=5$ \AA{} with the clean dimer length, or from an inserted geometry at $z=1.7$ \AA, $d=3.7$ \AA. The final energies are:

\begin{center}
\begin{tabular}{ccc}
$x$ (\AA) & from above (eV) & inserted start (eV)\\
0.0 & $-2.433$ & $-2.805$\\
0.2 & $-2.418$ & $-2.706$\\
0.4 & $-2.379$ & $-2.505$\\
0.6 & $-2.330$ & $-2.311$
\end{tabular}
\end{center}

All four descents from above end with the dimer intact, at 2.55 to 2.56 \AA. All four inserted starts stay open, at 3.59 to 3.67 \AA. The branches cross between 0.4 and 0.6 \AA, and beyond the crossing the intact branch is lower. Inserted starts therefore supplement those from above; they do not replace them.

The crossing is not a transition state, because the two branches have different dimer lengths there. Nor does the lower envelope $V$ show the insertion barrier: at $x=0$ it records only the inserted energy, while the 0.358 eV barrier lies along $d$. Since $E\ge V$ on every path, a barrier read from $V$ is a lower bound if the starting state itself lies on $V$. For an adatom starting in the higher intact site at $x=0$ it can instead be too large, because $V$ measures the climb from the inserted energy. A path search in all coordinates is needed for the barrier itself.

Opening the dimer is not sufficient either. With $d=3.7$ \AA{} but Ga still at $z=5$ \AA, the dimer closes again to 2.56 \AA. The force along $d$ at $x=0$ shows why. From $r=\sqrt{z^2+d^2/4}$ we have $\partial r/\partial d=d/(4r)$, and hence
\begin{equation}
-\frac{\partial E}{\partial d}=-W'(d)+4\varepsilon g'(d)s+\frac{\varepsilon\alpha d}{r}\,s(s-g). \label{force}
\end{equation}
For distant Ga, $s$ is small and both Ga terms nearly vanish. What remains is $-W'$, which closes an open pair. An opened dimer needs Ga near enough to hold it open: in this descent from $d=3.7$ \AA, a Ga start at $z=3.5$ \AA{} still leads to insertion, but one at 4.0 \AA{} does not. These heights depend on the descent rule. If the optimizer moves the As atoms faster relative to Ga, the dimer can close before Ga arrives, and Ga must start lower. Steepest descent in the positions of the two As atoms, for example, changes $d$ twice as fast; the limiting height then falls from about 3.6 to about 3.3 \AA, and the 3.5 \AA{} start no longer inserts.

The dimer need not be fully open at the start, however: a low Ga atom can complete the opening of a dimer that is already partly stretched. With Ga at $z=1.7$ \AA, starts at $d=2.6$ and 2.8 \AA{} return to the intact site, whereas 3.0, 3.2 and 3.4 \AA{} lead to insertion. The 3.0 \AA{} start succeeds although it is shorter than the saddle length. Its Ga--As bonds are compressed, so $s>g$, and both Ga terms of (\ref{force}) push the As atoms apart: the $g'$ term with 1.6 and the last term with 2.7 eV/\AA, against $W'=1.3$ eV/\AA. The same compression pushes Ga upwards, and the descent decides which motion wins. The border between 2.8 and 3.0 \AA{} belongs to this descent rule; another optimizer may move it. The minima do not depend on the optimizer.

\section{When the argument is right}

The criticism needs a barrier. Keep the bare dimer and all other parameters unchanged, but raise $\varepsilon$ to 3.0 eV and broaden the switch to $w=0.3$ \AA. The start from above then ends at $d=4.37$ \AA: Ga opens the dimer spontaneously. The broader switch lets $g$ rise at shorter dimer lengths, and the larger $\varepsilon$ makes that rise worth more than the loss of the As--As bond. In terms of $U$, the gain $4\varepsilon gg'$ now exceeds $W'$ all the way from the clean dimer length to the open site; either change alone would leave a barrier.

The correct statement is thus that relaxation from above \emph{need not} find an inserted site. Its success for one adatom or dimer does not establish success for another.

Temperature also matters. With a rough attempt rate $\nu=10^{13}$ s$^{-1}$ and $k_BT=0.0732$ eV at 850 K, the original barrier gives an insertion rate $\nu e^{-0.358/0.0732}\approx8\times10^{10}$ s$^{-1}$, or one event in about 13 ps. A thermally moving adatom would find the site quickly in this model. It is the static relaxation that misses it.

\section{Consequences for diffusion}

Consider a chain of such dimers with spacing $L$. Let $k_A$ be the hop rate from an intact site to each neighbouring intact site, and $K=p_I/p_A$ the equilibrium ratio of inserted to intact populations. An inserted adatom may also hop to each neighbouring intact site at rate $k_x$. Detailed balance fixes the reverse rate: $p_Ak_{\rm rev}=p_Ik_x$, so $k_{\rm rev}=Kk_x$.

A hop changes the squared displacement by $(X\pm L)^2-X^2=\pm2XL+L^2$. Left and right hops have equal rates, so the terms linear in $X$ cancel. In equilibrium,
\begin{equation}
2D=L^2\left[p_A(2k_A+2Kk_x)+p_I(2k_x)\right].
\end{equation}
Using $p_I=Kp_A$ and $p_A=1/(1+K)$,
\begin{equation}
D=L^2\,\frac{k_A+2Kk_x}{1+K}. \label{D}
\end{equation}

If $k_x=0$, the inserted site is a side pocket and slows diffusion by $1+K$. If $k_x=k_A/2$, the numerator is $k_A(1+K)$ and the slowing disappears. For larger $k_x$ the missed site is a bypass: with $K=5$ and $k_x=1.5k_A$, $D$ is $16/6=2.7$ times $L^2k_A$. Finding a deeper site does not by itself show that diffusion is slower.

For the side pocket take $T=850$ K, $L=0.8$ nm and a rough hop barrier $E_h=1.2$ eV. Then $k_A=\nu e^{-E_h/k_BT}=7.7\times10^5$ s$^{-1}$, and the surface obtained from above predicts
\begin{equation}
D_{\rm above}=(8\times10^{-8}\,\text{cm})^2(7.7\times10^5\,\text{s}^{-1})=4.9\times10^{-9}\ \text{cm}^2/\text{s}.
\end{equation}
Energies alone give $K=e^{\Delta/k_BT}\approx160$ and $D\approx3.0\times10^{-11}$ cm$^2$/s. The wells also differ in width. Summing $e^{-E/k_BT}$ over a grid in $x$, $z$ and $d$, divided at the saddle length, gives $K\approx64$. The last digit depends on the region summed, because the intact well is soft along $x$: $K$ runs from 68 for $|x|<1$ \AA{} to 62 for $|x|<4$ \AA, which moves the $D$ below by about 5\%. Most of this reduction is harmonic: the inserted well is narrower, with 0.43 times the configurational volume of the intact one. The corrected result is
\begin{equation}
D=\frac{4.9\times10^{-9}}{1+64}\approx7.5\times10^{-11}\ \text{cm}^2/\text{s}.
\end{equation}
Within this model, omitting the inserted site makes $D$ some 60 to 70 times too large.

The temperature dependence changes as well. With equal well widths, $D\propto e^{-\beta E_h}/(1+e^{\beta\Delta})$, where $\beta=1/k_BT$, and
\begin{equation}
-\frac{d\ln D}{d\beta}=E_h+\Delta\frac{K}{1+K}\approx1.57\ \text{eV}.
\end{equation}
No single step has this barrier. It is the hop barrier plus nearly all of the energy difference $\Delta$ between the two sites, and so nearly the height of the hop saddle above the inserted minimum, $E_h+\Delta$.

\section{Bearing on the real surface}

The 0.8 nm spacing is the surface period along the dimer bond, and 850 K is a typical temperature for molecular beam epitaxy of GaAs. The energies are round model values. In particular, the 0.87 eV binding of Ga to the intact dimer is low for a real adsorption energy, and lies below the assumed 1.2 eV hop barrier. Taken literally, the model adatom would desorb before hopping. The diffusion estimate therefore leaves desorption out and takes from the model only the differences in energy and width between the two sites. An error of 0.1 eV in $\Delta$ changes $K$ by a factor of 3.9, so the factor of 65 is not a prediction for GaAs. The assumption most exposed on the real surface is the side pocket. The $\beta2(2\times4)$ cell has further dimers, a trench and other adatom sites, so inserted sites may be linked directly to them. Equation (\ref{D}) shows the possible size of the effect: a cross-hop rate of $k_A/2$ removes the whole slowing. This is a real demand on the surface, because the cross-hop starts from the deeper site: with equal attempt rates, its saddle must lie $\Delta-k_BT\ln2\approx0.32$ eV below that of the direct hop. Motion out of the dimer plane, interactions between adatoms and changes of As coverage are also omitted.

\section{Requested revision}

The energies from above should be presented as one branch of the adatom energy surface. At grid points near each distinct As dimer, a second relaxation should start with the dimer opened and Ga already between its atoms. The lower result gives the better estimate of $V$, still an upper bound while other bonding arrangements remain untried. Transition states between the branches should be sought with the dimer atoms included in the path. Diffusion should then be calculated from the connected network of sites, since the depth of an inserted site does not determine whether it acts as a trap or a bypass.
